\section*{Correcting field-modulation distortion in EPR lines and finding the lost frequencies}

\section{The situation and the setting}

An oxidized silicon wafer carries few dangling bonds at its Si/SiO$_2$ interface, so their spin resonance is weak. The signal at first grows when the magnetic field is modulated more strongly, but once the modulation is comparable with the linewidth the recorded line becomes broader and changes shape. Can the undistorted line be computed from the record, and which parts of it cannot?

The same question arises when $g$ values and hyperfine couplings from an electronic-structure calculation are turned into a spectrum for comparison with experiment. That simulation step has a setting, the modulation amplitude. This guide explains what the setting does, when its effect can be undone, and how to choose it.

Let $A(B)$ be the absorption at fixed microwave frequency, and let the field be $B+b\cos\omega t$. Here $b$ is the peak amplitude, half the peak-to-peak amplitude; a setting defined as peak-to-peak must be given $2b$. I assume that the absorption follows the instantaneous field and is linear in microwave power. With $\theta=\omega t$, the lock-in signal at harmonic $n\ge1$ is
\begin{equation}
S_n(B)=\frac1\pi\int_0^{2\pi}A(B+b\cos\theta)\cos n\theta\,d\theta .
\end{equation}
For small $b$, $S_1$ tends to
\begin{equation}
D(B)=b\,\frac{dA}{dB},
\end{equation}
which is the undistorted derivative signal to be recovered. Fields are in gauss; $1\ \mathrm{G}=0.1\ \mathrm{mT}$.

\section{What modulation does to each frequency}

Define $\hat f(k)=\int f(B)e^{-ikB}dB$, so that $A(B)=\int\hat A(k)e^{ikB}dk/2\pi$. The variable $k$, in rad/G, is a frequency along the field axis: sharp features need large $k$. Put $x=kb$. Each component $e^{ikB}$ becomes $e^{ikB}e^{ix\cos\theta}$, and
\begin{equation}
e^{ix\cos\theta}=\sum_{m=-\infty}^{\infty}i^mJ_m(x)e^{im\theta}.
\end{equation}
In the integral with $\cos n\theta=(e^{in\theta}+e^{-in\theta})/2$, the terms $m=\pm n$ survive, and each contributes $\pi$ times its coefficient. Since $J_{-n}=(-1)^nJ_n$, we have $i^{-n}J_{-n}=i^nJ_n$. The two terms are equal, and
\begin{equation}
\hat S_n(k)=2i^nJ_n(kb)\,\hat A(k).
\end{equation}
No line shape has been assumed. Hyperfine satellites and strain broadening belong to $A$ and leave the transfer unchanged.

Integration by parts gives $\hat D=ikb\hat A=ix\hat A$. Substituting $\hat A=\hat D/(ix)$,
\begin{align}
\hat S_1&=\frac{2iJ_1}{ix}\hat D=H_1\hat D, & H_1&=\frac{2J_1(x)}{x},\\
\hat S_2&=\frac{-2J_2}{ix}\hat D=iH_2\hat D, & H_2&=\frac{2J_2(x)}{x},
\end{align}
where $-1/i=i$ was used. The correction is therefore the division $\hat D=\hat S_1/H_1$, wherever that division is stable.

\subsection{Weak modulation}

From $J_1(x)=x/2-x^3/16+\dots$ follows $H_1=1-x^2/8+\dots$. Because $k^2\hat D$ is the transform of $-D''$,
\begin{equation}
S_1\simeq D+\frac{b^2}{8}D'' .
\end{equation}
If a fractional loss $\eta$ is acceptable up to frequency $k$, no correction is needed for $b\le\sqrt{8\eta}/k$, to this order. A Lorentzian of half width $w=1.5$ G (half width at half maximum) has the characteristic frequency $1/w=0.67$ rad/G. One per cent loss there allows $b=0.283/0.67=0.42$ G. This is not the error of the whole line: higher frequencies lose more, and at this $b$ the derivative peaks are about 4\% too low and the peak-to-peak width about 6\% too large.

The area is more robust than the shape. From the definition of the transform, $\int Bf\,dB=i\,d\hat f/dk$ at $k=0$. Since $J_1(kb)\simeq kb/2$ there, $d\hat S_1/dk=ib\hat A(0)$, and
\begin{equation}
\int B\,S_1\,dB=-b\int A\,dB
\end{equation}
for any $b$, provided the integrals converge. Overmodulation changes the shape but not the spin count per unit $b$. A finite window does change it. In the tail of a Lorentzian of unit height, $BS_1\simeq-2bw^2/B^2$, so a centred window of length $L$ misses $8bw^2/L$ out of $b\pi w$. For $w=1.5$ G and $L=102.4$ G this fraction is $8w/(\pi L)=3.7\%$.

\subsection{Strong modulation}

For a line much narrower than $b$, set $A=I\delta(B)$. The delta function selects $\cos\theta=-B/b$, which has two solutions per period, each with weight $1/(b|\sin\theta|)$. Hence, for $|B|<b$,
\begin{equation}
S_1=-\frac{2I}{\pi b}\,\frac{B/b}{\sqrt{1-B^2/b^2}} .
\end{equation}
The signal piles up at the turning points $B=\pm b$, and the peak-to-peak width tends to $2b$: it measures the modulation, not the line. With $w=1.5$ G and $b=4$ G, the computed width is 6.98 G. The limit would be 8 G, and the true derivative width is $2w/\sqrt3=1.73$ G.

\section{Frequencies that are lost}

The function $H_1$ vanishes at the positive zeros $j_m$ of $J_1$. A ripple in $A$ with
\begin{equation}
k_m=j_m/b,\qquad j_m=3.832,\ 7.016,\ 10.174,\dots
\end{equation}
gives no first-harmonic signal: over one modulation cycle its contributions cancel. Two absorption curves that differ by such a ripple give the same $S_1$.

Noise widens each null into a gap. I call a frequency stable if $|H_1|\ge\varepsilon$, so that division multiplies noise by at most $1/\varepsilon$. To find the gap width, use $J_1'=J_1/x-J_2$:
\begin{equation}
H_1'=\frac{2J_1'}{x}-\frac{2J_1}{x^2}=-\frac{2J_2}{x}.
\end{equation}
At a zero of $J_1$ the recurrence $J_0+J_2=2J_1/x$ gives $J_2=-J_0$. Thus $|H_1|\simeq2|J_0(j)|\,|x-j|/j$, and the half-width of the gap is
\begin{equation}
\delta x\simeq\frac{\varepsilon j}{2|J_0(j)|}.
\end{equation}
For $\varepsilon=0.05$ and the first null this gives 0.238; the root search gives 0.243.

Here ``lost'' means lost to processing that assumes nothing further about $A$. If the line is known to occupy a short field interval, $\hat A$ is smooth, and a narrow gap may be bridged by interpolation. The values placed in the gap then rest on that assumption, and should be reported as such.

\section{Choosing the threshold}

Let the record have $N$ points at spacing $\Delta B$, length $L=N\Delta B$, and independent noise of standard deviation $\sigma$ per point. The discrete transform is $\Delta B\sum f e^{-ikB}$, so the noise variance of each mode is
\begin{equation}
V=(\Delta B)^2N\sigma^2=\sigma^2\,\Delta B\,L .
\end{equation}
A kept mode has error variance $V/H_1^2$ after division. A mode set to zero has squared error $|\hat D|^2$. By Parseval's relation the mean-square error over the window is
\begin{equation}
E^2=\frac1{L^2}\left[\sum_{\rm kept}\frac{V}{H_1^2}+\sum_{\rm dropped}|\hat D|^2\right].
\end{equation}
Keeping a mode pays when $V/H_1^2<|\hat D|^2$, that is, when its noise-free recorded amplitude $|H_1\hat D|$ exceeds $\sqrt V$. The best threshold for a given mode is therefore $\sqrt V/|\hat D|$. It is low where the line has much weight and high where it has little. A single $\varepsilon$ is a compromise that needs no knowledge of $\hat D$.

Calibration sets a second limit. From $H_1'$ above,
\begin{equation}
\frac{d\ln H_1}{d\ln b}=\frac{xH_1'}{H_1}=-\frac{xJ_2}{J_1}.
\end{equation}
At a gap edge, where $|J_1|=\varepsilon x/2$, its magnitude is $2|J_2|/\varepsilon$. To hold the relative error of every kept mode near $\eta$ when $b$ is uncertain by a fraction $\beta$, one needs roughly $\varepsilon\ge2|J_2|\beta/\eta$, with $J_2$ taken at the gap edge. Averaging reduces noise but does not relax this condition.

\section{Closing the gaps with the second harmonic}

Record $S_2$ as well, with the same modulation. For equal, independent noise in both channels, least squares minimizes
\begin{equation}
|\hat S_1-H_1\hat D|^2+|\hat S_2-iH_2\hat D|^2 .
\end{equation}
Setting the derivative with respect to $\hat D^*$ to zero gives $H_1\hat S_1-iH_2\hat S_2=(H_1^2+H_2^2)\hat D$, so
\begin{equation}
\hat D=\frac{H_1\hat S_1-iH_2\hat S_2}{H_{12}^2},\qquad H_{12}^2=H_1^2+H_2^2 .
\end{equation}
The noise variance of the numerator is $VH_{12}^2$; after division it is $V/H_{12}^2$. The noise gain is thus $1/H_{12}$.

To see whether gaps remain, use also $J_2'=J_1-2J_2/x$:
\begin{align}
\frac{d}{dx}\frac{J_1^2+J_2^2}{x^2}
&=\frac{2J_1J_1'+2J_2J_2'}{x^2}-\frac{2(J_1^2+J_2^2)}{x^3}\nonumber\\
&=\frac{2J_1^2-4J_2^2}{x^3}-\frac{2J_1^2+2J_2^2}{x^3}
=-\frac{6J_2^2}{x^3}.
\end{align}
The cross terms $\mp2J_1J_2$ cancelled in the second line. Hence $H_{12}^2$ decreases steadily, with zero slope only at the isolated zeros of $J_2$. It cannot vanish at a finite $x$, because it would then have to become negative beyond that point, which a sum of squares cannot do. The stable set is one interval. Because $|H_1|\le H_{12}$, the first harmonic alone has no stable band beyond the end of that interval.

For large $x$ the oscillations of $J_1$ and $J_2$ are a quarter period apart, so $J_1^2+J_2^2\simeq2/(\pi x)$ and $H_{12}^2\simeq8/(\pi x^3)$. Setting this equal to $\varepsilon^2$,
\begin{equation}
x_c\simeq\left(\frac8\pi\right)^{1/3}\varepsilon^{-2/3}.
\end{equation}
The second harmonic removes the isolated gaps, not the upper limit. Asymptotically, halving $\varepsilon$ extends the band by a factor of only $2^{2/3}=1.59$; for $\varepsilon$ between 0.4 and 0.02 the actual factor lies between 1.3 and 1.7.

\section{An example at the Si/SiO$_2$ interface}

Take two Lorentzian lines at 9.4 GHz with $g=2.006$ and $2.003$, at 3348.0 and 3353.0 G. They have half width $w=1.5$ G and relative heights 1 and 0.6. The modulation is $b=4$ G (0.40 mT), deliberately too large. The window has 1024 points at 0.1 G, and $\sigma=0.005$ in units of the stronger absorption peak. Then
\begin{equation}
\sqrt V=0.005\sqrt{0.1\times102.4}\ \mathrm G=0.016\ \mathrm G .
\end{equation}

The first null is at $k=3.832/4=0.958$ rad/G, a ripple of period 6.56 G, comparable with the 5.0 G line separation. With $\varepsilon=0.05$, the first harmonic is stable for $k$ in $0$--$0.903$, $1.024$--$1.618$ and $1.941$--$2.282$ rad/G. Without further assumptions about the line, everything else must be reported as unknown. With both harmonics the stable band is $0$--$2.528$ rad/G. Its end is at $x=10.11$; the asymptotic estimate is 10.06.

The root-mean-square value of $D$ over the window is 0.313. In 400 noise trials the root-mean-square errors, first as they stand and then relative to this value, were:
\begin{itemize}
\item uncorrected $S_1$: $0.295$, or 94\%, including its loss of amplitude;
\item division at every frequency: $69$, about 220 times the signal;
\item division in the stable bands of $S_1$: $0.132$, or 42\%;
\item both harmonics, stable band: $0.049$, or 16\%.
\end{itemize}
The formula for $E$ gives 68.6, 0.1317 and 0.0489 for the last three. The value 69 is set by how close grid frequencies happen to fall to zeros of $J_1$: for 1000 to 1050 points, or $b$ within 0.5\% of 4 G, it takes values between about 17 and 100. Only its order of magnitude has meaning.

The 0.132 consists of a noise part 0.0125 and a missing-mode part 0.1312, added in squares. At fixed $\varepsilon$, recording $S_1$ for twice as long would lower only the noise part. Adding $S_2$ lowers the missing part to 0.0468. This comparison holds the noise per channel fixed; if the harmonics are recorded in turn, the second costs extra time.

The threshold matters in an instructive way:
\begin{center}
\begin{tabular}{ccc}
$\varepsilon$ & error, $S_1$ & error, $S_1$ and $S_2$\\
0.01 & 0.111 & 0.120\\
0.02 & 0.102 & 0.051\\
0.05 & 0.132 & 0.049\\
0.10 & 0.202 & 0.094\\
0.20 & 0.274 & 0.255
\end{tabular}
\end{center}
Among these values the single channel prefers 0.02 and the pair 0.05, but the minima lie between the tabulated values: the formula for $E$ gives 0.070 near $\varepsilon=0.018$ for $S_1$ and 0.030 near $\varepsilon=0.039$ for the pair. The $S_1$ entries at small $\varepsilon$ depend on the grid, because the mode spacing in $x$, 0.245, is comparable with the first gap; with continuous $k$ the first two become 0.118 and 0.092. At $\varepsilon=0.01$ the pair is slightly worse than $S_1$ alone. For modes kept by both methods, the pair never has more noise. The excess must therefore come from modes that only the pair keeps, where the added noise outweighs the recovered signal. Since $H_{12}$ decreases steadily, the threshold of the pair is simply an upper cutoff in $k$, and $\varepsilon=0.01$ puts that cutoff too high.

Calibration argues against a very small $\varepsilon$. At the first gap edge $d\ln H_1/d\ln b=-17.7$, so a 2\% error in $b$ changes $H_1$ there by about 35\%. With the mask held fixed, an assumed $b$ that is 2\% too large changes the recovered noise-free signal by 0.027 rms, or 9\% of $D$, and one 2\% too small by 0.030.

Could one simply modulate less? To have no $S_1$ gap up to 2.528 rad/G at $\varepsilon=0.05$ requires $b\le3.612/2.528=1.43$ G (0.143 mT). This is an upper limit, not the best choice. The weight with which $dA/dB$ enters the record is $bH_1=2J_1(kb)/k$. At $k=2.528$ rad/G it is only $1.43\times0.05=0.07$ G for $b=1.43$ G, but it is largest where $J_1$ is largest, at $kb=1.84$. There $b=0.73$ G and the weight is $2\times0.582/2.528=0.46$ G. With $b=4$ G and both harmonics the combined weight is $4\times0.05=0.20$ G. For equal channel noise, the weaker modulation therefore gives the better signal at the band edge. At small $k$ the weight tends to $b$ itself, and there strong modulation is better, with 4 G against 0.73 G. The choice depends on which frequencies matter. For this line and noise the weaker modulation wins overall: the formula for $E$ gives a relative error of 6\% for $S_1$ alone at $b=0.73$ G and $\varepsilon\approx0.28$, against 10\% for both harmonics at $b=4$ G and their best threshold. The threshold must be chosen again when $b$ changes; at $b=0.73$ G, $\varepsilon=0.05$ admits so much noise that the error is 49\%.

\section{When the transfer itself fails}

\subsection{Modulation too fast}

Measure $B$ from the line centre. For a Lorentzian line at low microwave power, the transverse magnetization, scaled so that its static real part is $A$, obeys
\begin{equation}
\dot m=-\gamma\left[w+i(B+b\cos\omega t)\right]m+\gamma w .
\end{equation}
Its steady solution is an integral over the elapsed time $s$ with phase factor $\exp[-i\gamma Bs-i\gamma b\int_{t-s}^{t}\cos\omega t'dt']$. With $k=\gamma s$,
\begin{equation}
\gamma b\int_{t-s}^{t}\cos\omega t'\,dt'
=\frac{2\gamma b}{\omega}\sin\frac{\omega k}{2\gamma}\,
\cos\!\left(\omega t-\frac{\omega k}{2\gamma}\right).
\end{equation}
So $kb$ is replaced by $(2\gamma b/\omega)\sin(\omega k/2\gamma)$, and the delay multiplies the in-phase first harmonic by $\cos(\omega k/2\gamma)$. The static transfer requires $\omega k/2\gamma\ll1$. At 100 kHz, with $\gamma=1.76\times10^7$ rad/(s\,G) and $k=2.53$ rad/G, this quantity is 0.045. For one isolated line of the example, the in-phase signal changes by 0.02\% of its peak, and an out-of-phase part of about 1\% appears.

\subsection{Saturation and instrument response}

Linearity in power is assured by $s=\gamma^2B_1^2T_1T_2\ll1$. For the assumed values $T_1=10\ \mu$s, $T_2=1\ \mu$s and $B_1=2$ mG, $s=0.012$. Since $s\propto B_1^2$, it reaches 1 near $B_1=18$ mG, and this condition then no longer guarantees the transfer. This $T_2$ belongs to a single spin packet, whose half width is $1/(\gamma T_2)=0.06$ G; the 1.5 G width is then mostly a spread of resonance fields. The result for fast modulation still holds, because at low power it applies to each packet and the packets add. The condition on $s$ is sufficient, not necessary: strong modulation keeps each packet near resonance for only a small part of the cycle. In the Bloch equations for independent packets with these times, $s=1$ lowers the signal by about 3\% at $b=4$ G and 12\% at $b=0.42$ G, and changes its shape by less than 0.5\% of the peak.

At a sweep rate of 0.25 G/s and a lock-in time constant of 0.1 s, the line shifts by 0.025 G. At 2.528 rad/G the filter removes 0.2\% of the amplitude, and averaging over one field step would remove 0.3\%. For a single-pole filter read once per step, neighbouring noise values have correlation 0.018, so treating them as independent is adequate. If the output is averaged over each step the correlation is 0.16, and with a two-pole filter it is 0.09; $V$ then depends on $k$ and exceeds the independent-noise value at small $k$.

\subsection{Comparison with real interfaces}

The two lines stand for the P$_{b0}$ and P$_{b1}$ dangling bonds at a (100) interface at room temperature. The $g$ values and widths are rough typical ones; real $g$ values depend on the field direction, and real lines need not be Lorentzian. These differences change how much signal falls into the gaps, not where the gaps lie. The modulation of 4 G is far above what a faithful record of a 1.7 G wide line needs. In electrically detected resonance the device current must also follow the modulation, and linearity needs particular care, because a useful signal may require appreciable saturation. The small value of $s$ found above then no longer applies, and the transfer should be checked by recording at several values of $b$ and $B_1$.

\section{Guidance for use}

\begin{enumerate}
\item To compare a calculated spectrum with a measured one, modulate the calculation: multiply its $\hat A$ by $2iJ_1(kb)$ with the experimental $b$. This involves no division and amplifies no noise. Agreement says nothing about components at the nulls.
\item To correct a measurement, calibrate $b$, transform the record, and mark the frequencies with $|H_1|\ge\varepsilon$. Divide there, set the rest to zero, and transform back.
\item Choose $\varepsilon$ from both limits: the noise condition $\sqrt V/|\hat D|$ and the calibration condition $2|J_2|\beta/\eta$. The latter was derived for division by $H_1$ and applies to the first harmonic alone. Try neighbouring values.
\item If an important frequency lies in a gap, record the second harmonic, or change $b$ to move the null. The two-harmonic formula also needs the correct relative gain and sign of the channels.
\item State the lost bands with the corrected line, and quote the noise error and an estimate of the missing-mode error separately. A smooth curve is no evidence that the missing components are small.
\end{enumerate}

The full set of values for the example is in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
microwave frequency 9.4 GHz; g = 2.006, 2.003
line positions 3348.00, 3353.01 G
separation 5.01 G = 0.501 mT
peak absorptions 1.0, 0.6 (relative)
half width w 1.5 G; modulation b 4.0 G = 0.40 mT
points 1024; step 0.1 G; window 102.4 G
noise per point 0.005; mode noise 0.0160 G
threshold eps 0.05; largest allowed gain 20
isolated line p-p width: true 1.73 G, seen 6.98 G
null x 3.8317; k 0.9579 rad/G; period 6.559 G
null x 7.0156; k 1.7539 rad/G; period 3.582 G
null x 10.1735; k 2.5434 rad/G; period 2.470 G
stable S1 band x 0.000-3.612; k 0.000-0.903 rad/G
stable S1 band x 4.098-6.472; k 1.024-1.618 rad/G
stable S1 band x 7.762-9.129; k 1.941-2.282 rad/G
first gap half-width in x: 0.2427; linear estimate 0.2378
joint band end x 10.111; k 2.528 rad/G
asymptotic estimate of joint end x 10.062
largest b with no S1 gap up to that k: 1.429 G = 0.1429 mT
peak-to-peak signal: D 3.389, S1 0.877
rms of D over window 0.3130
rms error, raw S1: 0.2951
rms error, division everywhere: 69.1 (formula 68.6)
rms error, masked S1: 0.1318 (formula 0.1317)
  noise part 0.0125; missing part 0.1312
rms error, S1 and S2: 0.0489 (formula 0.0489)
  noise part 0.0143; missing part 0.0468
eps 0.01: formula error S1 0.1106, S1+S2 0.1200
eps 0.02: formula error S1 0.1019, S1+S2 0.0506
eps 0.05: formula error S1 0.1317, S1+S2 0.0489
eps 0.1: formula error S1 0.2016, S1+S2 0.0944
eps 0.2: formula error S1 0.2741, S1+S2 0.2549
dlnH1/dlnb at first band edge -17.72
rms change for 2% error in b: 0.0273
gamma 1.7628e+07 rad/(s G); modulation 100 kHz
rate effect: in-phase change 0.0211% of peak
rate effect: out-of-phase part 0.95% of peak
assumed T1 10 us, T2 1 us, B1 2 mG
saturation parameter 0.0124
sweep 0.25 G/s; lock-in time constant 0.1 s
lock-in lag 0.025 G; loss at joint end 0.20%
step-average loss at joint end 0.27%
noise correlation of neighbouring points 0.018
\end{verbatim}
